# Two-terminal resistance of a square Hall plate by duality and conformal mapping: a numerical check

```python
"""
Result under test: a homogeneous, in-plane isotropic SQUARE plate with perfect
full-width contacts on two opposite sides and insulating other sides has
    R = s,   s = sqrt(rho_xx^2 + rho_xy^2)
in a perpendicular magnetic field.

Symbols: E = rho J with rho = [[rho_xx, rho_xy], [-rho_xy, rho_xx]] (sheet
values, ohm), J = current per width, theta = atan(rho_xy/rho_xx) = Hall angle.
Contacts lie at x = 0 (potential 1) and x = L (potential 0).

Road 1: bilinear finite elements for div(sigma grad phi) = 0, no duality used.
Road 2: quadrature of the conformal-map solution, no duality used.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad
from scipy.special import ellipk
from scipy import constants as const


def graded_nodes(cells, power=3):
    """Nodes on [0, 1], symmetric, concentrated at both ends."""
    u = np.linspace(0.0, 1.0, cells + 1)
    return u**power / (u**power + (1 - u)**power)


def line_matrices(nodes, weight):
    """1D matrices of N_a'N_b', N_a N_b and N_a'N_b with a cell weight."""
    h = np.diff(nodes)
    cell = np.arange(len(h))
    size = len(nodes)

    def assemble(local, scale):
        rows, cols, data = [], [], []
        for a in range(2):
            for b in range(2):
                rows.append(cell + a)
                cols.append(cell + b)
                data.append(local[a][b] * scale)
        return sp.csr_matrix((np.concatenate(data),
                              (np.concatenate(rows), np.concatenate(cols))),
                             shape=(size, size))

    stiffness = assemble([[1, -1], [-1, 1]], weight / h)
    mass = assemble([[1/3, 1/6], [1/6, 1/3]], weight * h)
    mixed = assemble([[-0.5, -0.5], [0.5, 0.5]], weight)
    return stiffness, mass, mixed


def solve_plate(x, y, rho, thickness_ratio=None):
    """Two-terminal resistance and nodal potential phi[iy, ix]."""
    if thickness_ratio is None:
        thickness_ratio = np.ones(len(x) - 1)
    sigma = np.linalg.inv(rho)
    Kx, Mx, Dx = line_matrices(x, thickness_ratio)
    Ky, My, Dy = line_matrices(y, np.ones(len(y) - 1))
    A = (sigma[0, 0] * sp.kron(My, Kx) + sigma[1, 1] * sp.kron(Ky, Mx)
         + sigma[0, 1] * sp.kron(Dy.T, Dx)
         + sigma[1, 0] * sp.kron(Dy, Dx.T)).tocsr()
    ix = np.tile(np.arange(len(x)), len(y))
    left = ix == 0
    inner = np.where((ix > 0) & (ix < len(x) - 1))[0]
    phi = left.astype(float)
    load = -(A @ phi)[inner]
    phi[inner] = spsolve(A[inner][:, inner].tocsc(), load)
    current = (A @ phi)[left].sum()
    return 1.0 / current, phi.reshape(len(y), len(x))


def hall_tensor(rxx, rxy):
    return np.array([[rxx, rxy], [-rxy, rxx]])


def conformal_resistance(rxx, rxy, k):
    """Plate with L/W = K(k')/(2K(k)): R = s * free side / contact side of
    the parallelogram to which the complex potential maps the plate."""
    d = np.arctan2(rxy, rxx) / np.pi
    q = 1.0 / k
    opts = dict(weight='alg', epsabs=0.0, epsrel=1e-11, limit=200)
    contact = quad(lambda t: (q - t)**(-0.5 + d) * (q + t)**(-0.5 - d),
                   -1.0, 1.0, wvar=(-0.5 + d, -0.5 - d), **opts)[0]
    free = quad(lambda t: (1 + t)**(-0.5 + d) * (q + t)**(-0.5 - d),
                1.0, q, wvar=(-0.5 - d, -0.5 + d), **opts)[0]
    return np.hypot(rxx, rxy) * free / contact


CELLS = 101
grid = graded_nodes(CELLS)
coarse = graded_nodes(51)

# ---- square plate, finite elements (second-order discretisation error) ----
print("TESTS (rho_xx = 1 ohm)")
for ratio in (0.25, 1.0, 2.0):
    s = np.hypot(1.0, ratio)
    R_fine, _ = solve_plate(grid, grid, hall_tensor(1.0, ratio))
    R_coarse, _ = solve_plate(coarse, coarse, hall_tensor(1.0, ratio))
    print(f"rho_xy={ratio:.2f} ohm: R coarse {R_coarse:.5f}, "
          f"fine {R_fine:.5f}, s {s:.5f} ohm")
    assert abs(R_fine / s - 1) < 5e-3
    assert abs(R_fine - s) < abs(R_coarse - s)

# ---- square plate, conformal quadrature, up to a large Hall angle ----
k_square = (np.sqrt(2) - 1)**2
assert abs(ellipk(1 - k_square**2) / (2 * ellipk(k_square**2)) - 1) < 1e-12
worst = 0.0
for ratio in (0.25, 1.0, 2.0, 10.0):
    R_map = conformal_resistance(1.0, ratio, k_square)
    worst = max(worst, abs(R_map / np.hypot(1.0, ratio) - 1))
print(f"conformal square, rho_xy up to 10 ohm: max |R/s-1| = {worst:.1e}")
assert worst < 1e-7

# ---- rectangles: product rule, and finite elements against quadrature ----
rho_one = hall_tensor(1.0, 1.0)
R_long, _ = solve_plate(2.0 * grid, grid, rho_one)
R_short, _ = solve_plate(0.5 * grid, grid, rho_one)
R_short_map = conformal_resistance(1.0, 1.0, np.sqrt(0.5))
print(f"rho_xy=1 ohm, L/W=2: R = {R_long:.4f} ohm")
print(f"rho_xy=1 ohm, L/W=1/2: R = {R_short:.4f} ohm "
      f"(conformal {R_short_map:.4f})")
print(f"product of the two = {R_long * R_short:.4f} ohm^2 (s^2 = 2)")
assert abs(R_long * R_short / 2.0 - 1) < 5e-3
assert abs(R_short / R_short_map - 1) < 5e-3

# ---- local identity between field and current mirrored in the diagonal ----
R_one, phi = solve_plate(grid, grid, rho_one)
s = np.sqrt(2.0)
h = np.diff(grid)
Ex = -(phi[:-1, 1:] - phi[:-1, :-1] + phi[1:, 1:] - phi[1:, :-1]) / (2 * h)
Ey = -(phi[1:, :-1] - phi[:-1, :-1] + phi[1:, 1:] - phi[:-1, 1:]) \
    / (2 * h[:, None])
sigma = np.linalg.inv(rho_one)
Jx = sigma[0, 0] * Ex + sigma[0, 1] * Ey
Jy = sigma[1, 0] * Ex + sigma[1, 1] * Ey
centre = 0.5 * (grid[1:] + grid[:-1])
keep = (centre > 0.1) & (centre < 0.9)
window = np.ix_(keep, keep)
mismatch = max(np.abs(Ex - s * Jx.T)[window].max(),
               np.abs(Ey + s * Jy.T)[window].max())
print(f"local identity, max mismatch / (V/L) = {mismatch:.1e}")
assert mismatch < 1e-2
mid = CELLS // 2
tilt = np.degrees(np.arctan2(-Ey[mid, mid], Ex[mid, mid]))
print(f"field tilt at centre = {tilt:.3f} deg for Hall angle 45 deg")
assert abs(tilt - 22.5) < 0.2

# ---- power laws of the field on the contact near its two ends ----
contact_field = (phi[:, 0] - phi[:, 1]) / (grid[1] - grid[0])
near = (grid > 1e-3) & (grid < 3e-2)
slope_hot = np.polyfit(np.log(grid[near]),
                       np.log(contact_field[near]), 1)[0]
slope_cold = np.polyfit(np.log(grid[near]),
                        np.log(contact_field[::-1][near]), 1)[0]
print(f"corner exponents = {slope_hot:.3f} at (0,0), "
      f"{slope_cold:.3f} at (0,L); theory -0.5, +0.5")
assert abs(slope_hot + 0.5) < 0.03 and abs(slope_cold - 0.5) < 0.03

# ---- in-plane anisotropy must break the result ----
R_aniso, _ = solve_plate(grid, grid, np.array([[1.0, 1.0], [-1.0, 4.0]]))
print(f"anisotropic square, rho_yy=4, rho_xy=1 ohm: R = {R_aniso:.4f} ohm")
assert abs(R_aniso / np.sqrt(2.0) - 1) > 0.05

# ---- worked example: annealed copper film at 4 K, rough typical values ----
thickness = 1e-6            # m
side = 100e-6               # m
resistivity = 2e-9          # ohm m, value in the field
hall_coefficient = -5e-11   # m^3/C
field = 10.0                # T
current = 10e-3             # A
rxx = resistivity / thickness
rxy = -hall_coefficient * field / thickness
R_plate = np.hypot(rxx, rxy)
theta = np.arctan2(rxy, rxx)
excess = R_plate / rxx - 1
R_fem, _ = solve_plate(grid, grid, hall_tensor(rxx, rxy))
assert abs(R_fem / R_plate - 1) < 2e-3
print("EXAMPLE: copper film, 4 K, rough typical values")
print(f"thickness = {thickness*1e6:.1f} um, side = {side*1e6:.0f} um")
print(f"in-field resistivity = {resistivity*1e8:.2f} uohm cm")
print(f"Hall coefficient = {hall_coefficient:.1e} m^3/C, B = {field:.0f} T")
print(f"rho_xx = {rxx*1e3:.4f} mohm, rho_xy = {rxy*1e3:.4f} mohm")
print(f"Hall angle = {np.degrees(theta):.2f} deg")
print(f"two-terminal R = {R_plate*1e3:.4f} mohm "
      f"(finite elements {R_fem*1e3:.4f})")
print(f"current = {current*1e3:.0f} mA, voltage = "
      f"{current*R_plate*1e6:.3f} uV")
print(f"geometric excess R/rho_xx-1 = {100*excess:.3f} %, "
      f"weak-field estimate {50*(rxy/rxx)**2:.3f} %")
print(f"corner exponent 2 theta/pi = {2*theta/np.pi:.4f}")

# ---- sizes of neglected effects for the same plate ----
# The pads are given the film's resistivity and Hall coefficient. The 2D sheet
# model leaves out current spreading from the film into the thick pad, which
# adds roughly 3 % of R for such pads flush with the bottom of the film.
print("NEGLECTED EFFECTS (relative to R unless stated)")
pad_nodes = 0.5 * graded_nodes(41)
x_pads = np.concatenate([pad_nodes - 0.5, grid[1:], 1.0 + pad_nodes[1:]])
is_pad = np.concatenate([np.ones(41), np.zeros(CELLS), np.ones(41)]) > 0


def resistance_with_pads(thickness_ratio):
    weights = np.where(is_pad, thickness_ratio, 1.0)
    return solve_plate(x_pads, grid, hall_tensor(rxx, rxy), weights)[0]


assert abs(resistance_with_pads(1e3) / R_plate - 1) < 5e-3
pad_ratio = 20.0
pad_shift = resistance_with_pads(pad_ratio) / R_fem - 1
print(f"copper pads {pad_ratio*thickness*1e6:.0f} um thick, "
      f"{0.5*side*1e6:.0f} um long (sheet model, no spreading in depth): {100*pad_shift:+.2f} %")
interface = 1e-15           # ohm m^2, rough, clean metal-metal interface
interface_shift = 2 * interface / (thickness * side) / R_plate
print(f"two interfaces of {interface:.0e} ohm m^2: "
      f"{100*interface_shift:+.2f} %")
R_longer, _ = solve_plate(1.01 * grid, grid, hall_tensor(rxx, rxy))
print(f"length 1 % too large: {100*(R_longer/R_fem-1):+.2f} %")

lattice_constant = 0.361e-9  # m, copper, fcc, one free electron per atom
# Free electrons would have a Hall coefficient of -7.3e-11 m^3/C, not the
# -5e-11 m^3/C used above, so the two lengths below are only rough scales.
density = 4 / lattice_constant**3
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
free_path = const.hbar * k_fermi / (density * const.e**2 * resistivity)
cyclotron_radius = const.hbar * k_fermi / (const.e * field)
sharvin = const.h / (2 * const.e**2) * 4 * np.pi \
    / (k_fermi**2 * thickness * side)
print(f"free-electron mean free path (from in-field resistivity) = {free_path*1e6:.3f} um, "
      f"cyclotron radius = {cyclotron_radius*1e6:.3f} um")
print(f"exp(-thickness/mean free path) = "
      f"{np.exp(-thickness/free_path):.3f}")
print(f"ballistic (Sharvin) term: {100*sharvin/R_plate:+.2f} %")
self_field = const.mu_0 * current / (2 * side)
print(f"self-field of the current / B = {self_field/field:.1e}")
intrinsic = 0.2             # rough intrinsic magnetoresistance at this field
total_change = (1 + intrinsic) * (1 + excess) - 1
print(f"rough intrinsic magnetoresistance = {100*intrinsic:.0f} %, "
      f"then R(B)/R(0)-1 = {100*total_change:.1f} %")
warm_resistivity = 1.9e-8   # ohm m, rough, same film at 300 K
warm_ratio = abs(hall_coefficient) * field / warm_resistivity
warm_excess = np.hypot(1.0, warm_ratio) - 1
print(f"at 300 K with {warm_resistivity*1e8:.1f} uohm cm: "
      f"geometric excess = {100*warm_excess:.4f} %")
print("all tests passed")
```

Running it gives:

```
TESTS (rho_xx = 1 ohm)
rho_xy=0.25 ohm: R coarse 1.03080, fine 1.03078, s 1.03078 ohm
rho_xy=1.00 ohm: R coarse 1.41442, fine 1.41427, s 1.41421 ohm
rho_xy=2.00 ohm: R coarse 2.23632, fine 2.23613, s 2.23607 ohm
conformal square, rho_xy up to 10 ohm: max |R/s-1| = 2.2e-16
rho_xy=1 ohm, L/W=2: R = 2.4401 ohm
rho_xy=1 ohm, L/W=1/2: R = 0.8197 ohm (conformal 0.8196)
product of the two = 2.0001 ohm^2 (s^2 = 2)
local identity, max mismatch / (V/L) = 5.7e-04
field tilt at centre = 22.494 deg for Hall angle 45 deg
corner exponents = -0.498 at (0,0), 0.500 at (0,L); theory -0.5, +0.5
anisotropic square, rho_yy=4, rho_xy=1 ohm: R = 1.1754 ohm
EXAMPLE: copper film, 4 K, rough typical values
thickness = 1.0 um, side = 100 um
in-field resistivity = 0.20 uohm cm
Hall coefficient = -5.0e-11 m^3/C, B = 10 T
rho_xx = 2.0000 mohm, rho_xy = 0.5000 mohm
Hall angle = 14.04 deg
two-terminal R = 2.0616 mohm (finite elements 2.0616)
current = 10 mA, voltage = 20.616 uV
geometric excess R/rho_xx-1 = 3.078 %, weak-field estimate 3.125 %
corner exponent 2 theta/pi = 0.1560
NEGLECTED EFFECTS (relative to R unless stated)
copper pads 20 um thick, 50 um long (sheet model, no spreading in depth): +4.71 %
two interfaces of 1e-15 ohm m^2: +0.97 %
length 1 % too large: +0.98 %
free-electron mean free path (from in-field resistivity) = 0.329 um, cyclotron radius = 0.895 um
exp(-thickness/mean free path) = 0.048
ballistic (Sharvin) term: +0.43 %
self-field of the current / B = 6.3e-06
rough intrinsic magnetoresistance = 20 %, then R(B)/R(0)-1 = 23.7 %
at 300 K with 1.9 uohm cm: geometric excess = 0.0346 %
all tests passed
```
